**Tetrahedral-site diffusion in a bcc metal: D = a²Γ/12**

Here a is the cubic cell edge, Γ is the jump rate to each of the four nearest tetrahedral sites, and D is the tracer diffusivity defined by ⟨r²⟩ = 6Dt at long times. The program builds the 12-site network from coordinates and asserts that each site has four nearest neighbours whose jump vectors sum to zero. It diagonalizes the master equation at small wavevector and asserts D = a²Γ/12 along five directions; the printed values are 0.083333 a²Γ. It also asserts the direction-resolved mean-square displacements at three times, the contribution of second-neighbour jumps, and the reduction of D by a trap site. With unequal bond rates the uncorrelated formula fails: the true D is 0.758 of it when the slow bonds have one fifth of the normal rate. For hydrogen in bcc iron with rough inputs, the output gives D = 4.3 × 10⁻⁵ cm²/s at 300 K and 1.7 × 10⁻⁴ cm²/s at 500 K. The program also estimates the effects of well shape and quantum motion along an assumed straight jump path, of memory between jumps, and of trapping. The quantum factors leave out motion transverse to the path, which can cancel much of the gain. With the chosen trap values, and as long as the traps stay mostly empty, trapping divides D by about 250 at 300 K.

## Verification by program

```python
# Result under test: D = a^2 Gamma / 12 for an interstitial atom that jumps
# between nearest-neighbour tetrahedral sites of a bcc metal.
# a = cubic cell edge, Gamma = jump rate to EACH of the four neighbours,
# D = tracer diffusivity, <r^2> = 6 D t at long times.
# Network tests use units a = 1 and Gamma = 1.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

# ---------- network built from site coordinates ----------
sites = np.array(sorted(set(itertools.permutations((2, 1, 0)))
                        | set(itertools.permutations((2, 3, 0))))) / 4.0
n_sites = len(sites)
axis = [int(np.argmax((np.round(4 * s).astype(int) % 2) == 1)) for s in sites]
images = np.array(list(itertools.product((-1, 0, 1), repeat=3)), float)
metal = np.vstack([images, images + 0.5])
for s in sites:
    dist = np.sort(np.linalg.norm(metal - s, axis=1))
    assert np.allclose(dist[:4], dist[0]) and dist[4] > dist[0] + 0.1


def shell(length):
    """All jumps (from, to, vector) of a given length."""
    found = []
    for i, j in itertools.product(range(n_sites), repeat=2):
        for shift in images:
            d = sites[j] + shift - sites[i]
            if abs(np.linalg.norm(d) - length) < 1e-9:
                found.append((i, j, d))
    return found


all_d = [np.linalg.norm(sites[j] + shift - sites[0])
         for j in range(n_sites) for shift in images]
jump_length = min(x for x in all_d if x > 1e-9)
first = shell(jump_length)
second = shell(0.5)
for i in range(n_sites):
    vectors = np.array([d for p, _, d in first if p == i])
    assert len(vectors) == 4
    assert np.allclose(vectors.sum(axis=0), 0)
    assert sum(p == i for p, _, _ in second) == 2
assert all(axis[i] != axis[j] for i, j, _ in first)


def generator(k, jumps, rates):
    """Master-equation matrix at wavevector k."""
    m = np.zeros((n_sites, n_sites), complex)
    for (i, j, d), rate in zip(jumps, rates):
        m[j, i] += rate * np.exp(1j * np.dot(k, d))
        m[i, i] -= rate
    return m


def diffusivity(direction, jumps, rates, k=0.01):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    return -max(np.linalg.eigvals(generator(k * n, jumps, rates)).real) / k**2


ones = np.ones(len(first))
directions = [(1, 0, 0), (0, 1, 0), (1, 1, 0), (1, 1, 1), (1, 2, 3)]
d_network = [diffusivity(n, first, ones) for n in directions]
# tolerance: finite wavevector, relative error of order k^2
assert np.allclose(d_network, 1 / 12, rtol=1e-4)

# ---------- mean-square displacement at three times ----------
k_small = 0.01
for t in (0.05, 0.3, 2.0):
    for start in range(n_sites):
        msd = []
        for c in range(3):
            m = expm(generator(k_small * np.eye(3)[c], first, ones) * t)
            msd.append(2 * (1 - m[:, start].sum().real) / k_small**2)
        decay = 1 - np.exp(-6 * t)
        expected = [t / 6 + (decay / 72 if c == axis[start] else -decay / 144)
                    for c in range(3)]
        assert np.allclose(msd, expected, rtol=1e-4)
        assert np.isclose(sum(msd), t / 2, rtol=1e-4)

# ---------- unequal bonds: the simple mean-square formula must fail ----------
slow_bond = 0.2
unequal = np.array([slow_bond if {axis[i], axis[j]} == {0, 1} else 1.0
                    for i, j, _ in first])
d_true = np.mean([diffusivity(n, first, unequal) for n in np.eye(3)])
d_simple = sum(r * np.dot(d, d) for r, (_, _, d) in zip(unequal, first))
d_simple /= 6 * n_sites
unequal_ratio = d_true / d_simple
assert unequal_ratio < 0.95

# ---------- second-neighbour jumps add a^2 Gamma2 / 12 ----------
gamma2 = 0.37
both_rates = np.r_[ones, gamma2 * np.ones(len(second))]
for n in directions:
    assert np.isclose(diffusivity(n, first + second, both_rates),
                      (1 + gamma2) / 12, rtol=1e-4)


# ---------- traps: only the escape rates of trap sites are lowered ----------
def trap_divisor(fraction, boltzmann):
    return 1 - fraction + fraction * boltzmann


trap_rates = np.array([0.1 if i == 0 else 1.0 for i, _, _ in first])
for n in directions:
    assert np.isclose(diffusivity(n, first, trap_rates),
                      1 / 12 / trap_divisor(1 / n_sites, 10.0), rtol=1e-3)


# ---------- memory between successive jumps ----------
def memory_factor(q, forward):
    """D / D(no memory) at fixed jump rate; a share q of jumps is directed."""
    n = len(first)
    step = np.array([d for _, _, d in first])
    trans = np.zeros((n, n))
    for b, (_, j, d) in enumerate(first):
        nxt = [c for c in range(n) if first[c][0] == j]
        if forward:
            chosen = [c for c in nxt if np.dot(step[c], d) > 1e-9]
        else:
            chosen = [c for c in nxt if np.allclose(step[c], -d)]
        trans[b, nxt] += (1 - q) / len(nxt)
        trans[b, chosen] += q / len(chosen)
    assert np.allclose(trans.sum(axis=0), 1)
    later = np.linalg.solve(np.eye(n) - trans + 1 / n, trans @ step)
    return 1 + 2 * np.sum(step * later) / np.sum(step**2)


assert np.isclose(memory_factor(0, True), 1)
assert np.isclose(memory_factor(0.3, False), 0.7 / 1.3)

# ---------- worked example: hydrogen in bcc iron, rough typical inputs ------
a_nm, barrier_eV, extra_eV = 0.287, 0.09, 0.04
trap_fraction, trap_eV = 1e-6, 0.5
path_cm = 0.1
kB = const.k / const.e                       # eV/K
a_cm = a_nm * 1e-7
d_m = jump_length * a_nm * 1e-9
mass = const.m_p + const.m_e
barrier_J = barrier_eV * const.e
attempt = np.sqrt(barrier_J / (2 * mass)) / d_m
quantum_eV = const.h * attempt / const.e


def potential(x):
    """Sinusoidal energy along the path in J; x in jump lengths.

    The well is assumed to be symmetric about the site, although no jump
    leads in the reverse direction.
    """
    return barrier_J * (1 - np.cos(2 * np.pi * x)) / 2


h = 1e-3
curvature = (potential(h) - 2 * potential(0) + potential(-h)) / (h * d_m)**2
assert np.isclose(np.sqrt(curvature / mass) / (2 * np.pi), attempt, rtol=1e-5)
top = (potential(.5 + h) - 2 * potential(.5) + potential(.5 - h)) / (h * d_m)**2
assert np.isclose(top, -curvature, rtol=1e-5)


def anharmonic_factor(temp):
    """Classical transition-state rate over its harmonic estimate."""
    kt = const.k * temp
    area = d_m * quad(lambda x: np.exp(-potential(x) / kt), -0.5, 0.5,
                      points=[0])[0]
    return np.sqrt(kt / (2 * np.pi * mass)) / area / attempt


assert abs(anharmonic_factor(30) - 1) < 0.02


def tunnel_factor(u, lowest):
    """Thermally weighted transmission of a parabolic barrier, relative to
    the classical value; energies in kT."""
    f = lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u))
    return quad(f, lowest, 0)[0] + quad(f, 0, 60)[0]


print("INPUTS AND GEOMETRY")
print(f"cell edge a = {a_nm:.3f} nm")
print(f"barrier = {barrier_eV:.2f} eV")
print(f"tetrahedral sites per cubic cell = {n_sites}")
print(f"jump length = {jump_length:.5f} a = {d_m * 1e9:.4f} nm")
print(f"network D/(a^2 Gamma), along 100 = {d_network[0]:.6f}")
print(f"network D/(a^2 Gamma), along 123 = {d_network[-1]:.6f}")
print(f"formula 1/12 = {1 / 12:.6f}")
print(f"unequal bonds: slow-bond rate / other rate = {slow_bond:.1f}")
print(f"unequal bonds: true D / simple formula = {unequal_ratio:.3f}")
print(f"attempt frequency = {attempt:.3e} 1/s")
print(f"vibrational quantum = {quantum_eV:.4f} eV")
print(f"extra barrier, second-neighbour jump = {extra_eV:.2f} eV")
print(f"trap site fraction = {trap_fraction:.0e}")
print(f"trap binding energy = {trap_eV:.2f} eV")
print(f"chosen rms displacement = {path_cm * 10:.1f} mm")

for temp in (300.0, 500.0):
    kt = kB * temp
    gamma = attempt * np.exp(-barrier_eV / kt)
    diff = a_cm**2 * gamma / 12
    u = quantum_eV / kt
    well = np.sinh(u / 2) / (u / 2)
    levels = np.exp(-(np.arange(400) + 0.5) * u).sum()
    assert np.isclose(well, (1 / u) / levels)
    full_tunnel = (u / 2) / np.sin(u / 2)
    assert np.isclose(tunnel_factor(u, -60), full_tunnel, rtol=1e-6)
    cut_tunnel = tunnel_factor(u, -(barrier_eV - quantum_eV / 2) / kt)
    quick = 1 - np.exp(-4 * gamma / attempt)
    divisor = trap_divisor(trap_fraction, np.exp(trap_eV / kt))
    print(f"TEMPERATURE {temp:.0f} K")
    print(f"kT = {kt:.5f} eV")
    print(f"barrier/kT = {barrier_eV / kt:.3f}")
    print(f"Gamma to each neighbour = {gamma:.3e} 1/s")
    print(f"total escape rate = {4 * gamma:.3e} 1/s")
    print(f"mean residence time = {1e12 / (4 * gamma):.3f} ps")
    print(f"D = {diff:.3e} cm2/s")
    print(f"time for chosen rms displacement = {path_cm**2 / (6 * diff):.1f} s")
    print(f"anharmonic well: factor on Gamma = {anharmonic_factor(temp):.3f}")
    print(f"quantum well: factor on Gamma = {well:.3f}")
    print(f"tunnelling, all energies: factor = {full_tunnel:.3f}")
    print(f"tunnelling, above ground level: factor = {cut_tunnel:.3f}")
    print(f"quantum well times that tunnelling = {well * cut_tunnel:.3f}")
    print(f"second-neighbour jumps, assumed rate: D factor = {1 + np.exp(-extra_eV / kt):.3f}")
    print(f"share of jumps within one vibration = {quick:.3f}")
    print(f"memory, all forward: D factor = {memory_factor(quick, True):.3f}")
    print(f"memory, all backward: D factor = {memory_factor(quick, False):.3f}")
    print(f"traps: D divided by {divisor:.4g}")
    print(f"D with traps = {diff / divisor:.3e} cm2/s")

print("checks complete")
```

It prints:

```
INPUTS AND GEOMETRY
cell edge a = 0.287 nm
barrier = 0.09 eV
tetrahedral sites per cubic cell = 12
jump length = 0.35355 a = 0.1015 nm
network D/(a^2 Gamma), along 100 = 0.083333
network D/(a^2 Gamma), along 123 = 0.083333
formula 1/12 = 0.083333
unequal bonds: slow-bond rate / other rate = 0.2
unequal bonds: true D / simple formula = 0.758
attempt frequency = 2.046e+13 1/s
vibrational quantum = 0.0846 eV
extra barrier, second-neighbour jump = 0.04 eV
trap site fraction = 1e-06
trap binding energy = 0.50 eV
chosen rms displacement = 1.0 mm
TEMPERATURE 300 K
kT = 0.02585 eV
barrier/kT = 3.481
Gamma to each neighbour = 6.293e+11 1/s
total escape rate = 2.517e+12 1/s
mean residence time = 0.397 ps
D = 4.320e-05 cm2/s
time for chosen rms displacement = 38.6 s
anharmonic well: factor on Gamma = 0.901
quantum well: factor on Gamma = 1.510
tunnelling, all energies: factor = 1.640
tunnelling, above ground level: factor = 1.443
quantum well times that tunnelling = 2.178
second-neighbour jumps, assumed rate: D factor = 1.213
share of jumps within one vibration = 0.116
memory, all forward: D factor = 1.116
memory, all backward: D factor = 0.792
traps: D divided by 252
D with traps = 1.714e-07 cm2/s
TEMPERATURE 500 K
kT = 0.04309 eV
barrier/kT = 2.089
Gamma to each neighbour = 2.533e+12 1/s
total escape rate = 1.013e+13 1/s
mean residence time = 0.099 ps
D = 1.739e-04 cm2/s
time for chosen rms displacement = 9.6 s
anharmonic well: factor on Gamma = 0.859
quantum well: factor on Gamma = 1.169
tunnelling, all energies: factor = 1.181
tunnelling, above ground level: factor = 1.141
quantum well times that tunnelling = 1.334
second-neighbour jumps, assumed rate: D factor = 1.395
share of jumps within one vibration = 0.391
memory, all forward: D factor = 1.391
memory, all backward: D factor = 0.438
traps: D divided by 1.11
D with traps = 1.567e-04 cm2/s
checks complete
```
